# Truncation error of localised orbitals in a gapped two-band chain: verification in Python

```python
"""
Energy error of localised orbitals cut at radius R in a gapped two-band chain.

Chain: sites A, B in each cell; hopping -t1 inside a cell, -t2 between B of one
cell and A of the next; x = t2/t1 < 1; lower band full.  Energies are per cell
and spin channel.  kappa = ln(t1/t2)/a is the distance of the band branch point
from the real k axis.  Keeping cells |n| <= N of the maximally localised Wannier
function, with M = N + 1 and R = M a, the result under test is
  error = t1 exp(-2 kappa R) [ sqrt(1-x^2) (2/pi) K(x) / Gamma(1/4)^2 / M^1.5
                              + 1 / (2 sqrt(2) pi M^2) ] (1 + O(1/M)).
Also tested: orbitals re-optimised in the same cells converge faster, with an
explicit bound from Pade approximants of sqrt(1+y).
An orbital is stored as c[-N..N]: amplitude c[n] on A and c[-n] on B of cell n.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import pade
from scipy.optimize import least_squares
from scipy.special import ellipk, gamma

t1, t2, a = 0.10, 0.06, 5.0          # hartree, hartree, bohr
target = 1.0e-6                      # hartree per cell and spin
x = t2 / t1
kappa = np.log(t1 / t2) / a
hartree_in_ev = constants.value("Hartree energy in eV")
k_grid = 2 * np.pi * np.arange(512) / 512      # k times a
z_grid = np.exp(1j * k_grid)


def binomials(alpha, count):
    n = np.arange(1, count)
    return np.concatenate(([1.0], np.cumprod((alpha - n + 1) / n)))


def wannier_series(ratio, n_max, terms=150):
    """Laurent coefficients g[n], g[-n] of ((1+x z)/(1+x/z))**(1/4)."""
    size = n_max + terms + 1
    powers = ratio ** np.arange(size)
    rise = binomials(0.25, size) * powers
    fall = binomials(-0.25, size) * powers
    plus = [rise[n:n + terms] @ fall[:terms] for n in range(n_max + 1)]
    minus = [fall[n:n + terms] @ rise[:terms] for n in range(n_max + 1)]
    return np.array(plus), np.array(minus)


def cut_wannier(ratio, N):
    plus, minus = wannier_series(ratio, N)
    return np.concatenate((minus[:0:-1], plus))


def cut_error(ratio, M):
    """Error / t1 of the cut Wannier function, from its dropped tail."""
    n = np.arange(M, M + 150)
    plus, minus = wannier_series(ratio, M + 149)
    waves = np.exp(1j * np.outer(k_grid, n))
    tail = waves @ plus[M:] + waves.conj() @ minus[M:]
    q = 1 + ratio * z_grid
    half_phase = np.exp(0.5j * np.angle(q))
    sine = -np.imag(half_phase.conj() * tail) / abs(half_phase - tail)
    return np.mean(2 * abs(q) * sine**2)


def two_terms(ratio, M):
    first = np.sqrt(1 - ratio**2) * 2 / np.pi * ellipk(ratio**2)
    first /= gamma(0.25)**2 * M**1.5
    second = 1 / (2 * np.sqrt(2) * np.pi * M**2)
    return ratio**(2 * M) * first, ratio**(2 * M) * second


def bloch_sum(c):
    N = len(c) // 2
    return np.exp(1j * np.outer(k_grid, np.arange(-N, N + 1))) @ c


def chain_hamiltonian(cells, ring):
    h = np.zeros((2 * cells, 2 * cells))
    for n in range(cells):
        h[2 * n, 2 * n + 1] = h[2 * n + 1, 2 * n] = -t1
        if ring or n + 1 < cells:
            nxt = 2 * ((n + 1) % cells)
            h[2 * n + 1, nxt] = h[nxt, 2 * n + 1] = -t2
    return h


ring_cells = 80
ring_h = chain_hamiltonian(ring_cells, True)
ring_exact = np.linalg.eigvalsh(ring_h)[:ring_cells].sum() / ring_cells


def ring_error(c):
    """Tr(S^-1 H) per cell minus the exact band energy, all in real space."""
    N = len(c) // 2
    phi = np.zeros((2 * ring_cells, ring_cells))
    for cell in range(ring_cells):
        for n in range(-N, N + 1):
            phi[2 * ((cell + n) % ring_cells), cell] += c[n + N]
            phi[2 * ((cell - n) % ring_cells) + 1, cell] += c[n + N]
    trace = np.trace(np.linalg.solve(phi.T @ phi, phi.T @ ring_h @ phi))
    return trace / ring_cells - ring_exact


# Branch point: a loop around it exchanges the two bands, another loop does not.
def sign_after_loop(centre, radius=0.2):
    values = []
    for angle in np.linspace(0, 2 * np.pi, 401):
        k = centre + radius * np.exp(1j * angle)
        h = -np.array([[0, t1 + t2 * np.exp(-1j * k)],
                       [t1 + t2 * np.exp(1j * k), 0]])
        e = np.linalg.eigvals(h)
        values.append(e[0] if not values
                      else e[np.argmin(abs(e - values[-1]))])
    return values[-1] / values[0]


swap = sign_after_loop(np.pi + 1j * kappa * a)
no_swap = sign_after_loop(np.pi / 2 + 1j * kappa * a)
assert abs(swap + 1) < 1e-8 and abs(no_swap - 1) < 1e-8

levels = np.linalg.eigvalsh(ring_h)
gap = levels[ring_cells] - levels[ring_cells - 1]
width = levels[-1] - levels[0]
assert abs(gap / width - np.tanh(kappa * a / 2)) < 1e-10

# Wannier function from the projected position operator of an open chain.
open_cells = 101
_, vectors = np.linalg.eigh(chain_hamiltonian(open_cells, False))
occupied = vectors[:, :open_cells]
position = np.repeat(np.arange(open_cells), 2) + np.tile([0.0, 0.5], open_cells)
_, mix = np.linalg.eigh(occupied.T @ (position[:, None] * occupied))
middle = open_cells // 2
wannier = occupied @ mix[:, middle]
wannier *= np.sqrt(2) * np.sign(wannier[2 * middle])
on_a = wannier[0::2][middle - 12:middle + 13]
on_b = wannier[1::2][middle - 12:middle + 13]
series = cut_wannier(x, 12)
wannier_gap = max(abs(on_a - series).max(), abs(on_b - series[::-1]).max())
assert wannier_gap < 1e-9

# Energy of the cut orbitals: real-space matrices against the phase formula.
for M in range(2, 9):
    N = M - 1
    direct = ring_error(on_a[12 - N:12 + N + 1])
    assert direct > 0
    assert abs(direct - t1 * cut_error(x, M)) < 1e-11

# Asymptotic law, including its second term, at two hopping ratios.
for ratio in (0.3, x):
    for M in (20, 80):
        assert abs(cut_error(ratio, M) / sum(two_terms(ratio, M)) - 1) < 1 / M

# Re-optimised orbitals, first the explicit Pade construction.
q_grid = 1 + x * z_grid
s_grid = np.sqrt(q_grid)
rho_grid = (1 - s_grid) / (1 + s_grid)
rho0 = x / (1 + np.sqrt(1 - x))**2
band_energy = -t1 * np.mean(abs(q_grid))
assert abs(band_energy - ring_exact) < 1e-12


def pade_orbital(N):
    top, bottom = pade(binomials(0.5, 2 * N + 1), N)
    powers = x ** np.arange(N + 1)
    return np.convolve(top.coeffs[::-1] * powers,
                       (bottom.coeffs[::-1] * powers)[::-1])


def pade_error(N):
    w = rho_grid**(2 * N + 1)
    return t1 * np.mean(8 * abs(q_grid) * w.imag**2 / abs(1 - w**2)**2)


def pade_bound(N):
    w2 = rho0**(4 * N + 2)
    return 8 * abs(band_energy) * w2 / (1 - w2)**2


for N in (1, 2):
    assert abs(ring_error(pade_orbital(N)) - pade_error(N)) < 1e-12
for N in range(1, 7):
    assert pade_error(N) <= pade_bound(N)
    assert pade_error(N) < t1 * cut_error(x, N + 1)


# Then a numerical minimisation that starts from the cut Wannier function.
def optimise(N):
    start = cut_wannier(x, N)
    start = start / start[N]
    half_phase = np.exp(0.5j * np.angle(q_grid))
    weight = np.sqrt(2 * abs(q_grid) / len(k_grid))

    def complete(free):
        return np.insert(free, N, 1.0)

    def residual(free):
        total = bloch_sum(complete(free))
        return weight * np.imag(total * half_phase.conj()) / abs(total)

    fit = least_squares(residual, np.delete(start, N), jac="3-point",
                        ftol=1e-15, xtol=1e-15, gtol=1e-15, max_nfev=2000)
    return complete(fit.x), t1 * np.sum(fit.fun**2)


optimised = {N: optimise(N) for N in (1, 2)}
for N, (c, energy) in optimised.items():
    assert abs(ring_error(c) - energy) < 1e-12
    assert energy < pade_error(N)


def overlap_spread(c):
    s_k = abs(bloch_sum(c))**2
    return s_k.max() / s_k.min()


def smallest_m(error_of_m):
    M = 2
    while error_of_m(M) > target:
        M += 1
    return M


print(f"t1 = {t1:.2f} hartree, t2 = {t2:.2f} hartree, a = {a:.1f} bohr")
print(f"x = t2/t1 = {x:.3f}")
print(f"gap = {gap:.4f} hartree = {gap * hartree_in_ev:.3f} eV")
print(f"total spectral width = {width:.4f} hartree")
print(f"kappa = {kappa:.5f} 1/bohr, kappa a = {kappa * a:.5f}")
print(f"decay length of the error 1/(2 kappa) = {1 / (2 * kappa):.3f} bohr")
print(f"band energy E0 = {band_energy:.6f} hartree per cell and spin")
print(f"E after loop / before: branch point {swap.real:.3f}, "
      f"elsewhere {no_swap.real:.3f}")
print(f"largest Wannier amplitude difference (times sqrt2) = {wannier_gap:.1e}")
print(f"K(x) = {ellipk(x**2):.5f}, Gamma(1/4) = {gamma(0.25):.5f}")
print(f"coefficient of M^-1.5 = {two_terms(x, 1)[0] / x**2:.5f}")
print(f"coefficient of M^-2   = {two_terms(x, 1)[1] / x**2:.5f}")
print("cut Wannier function, errors in hartree per cell and spin:")
print("M, R/bohr, full error, two-term estimate, first term only")
for M in (2, 3, 4, 5, 6, 7, 8, 10, 20, 80):
    one, two = two_terms(x, M)
    print(f"{M:3d} {M * a:6.1f} {t1 * cut_error(x, M):.4e} "
          f"{t1 * (one + two):.4e} {t1 * one:.4e}")
rate = np.log(cut_error(x, 7) / cut_error(x, 8))
print(f"2 kappa a = {2 * kappa * a:.4f}; ln[error(M=7)/error(M=8)] = {rate:.4f}")
print(f"target error = {target:.1e} hartree "
      f"= {target * hartree_in_ev * 1000:.4f} meV")
m_full = smallest_m(lambda M: t1 * cut_error(x, M))
m_two = smallest_m(lambda M: t1 * sum(two_terms(x, M)))
m_bare = smallest_m(lambda M: t1 * x**(2 * M))
m_pade = smallest_m(lambda M: pade_error(M - 1))
print(f"R for target, full error: M = {m_full}, R = {m_full * a:.1f} bohr")
print(f"R for target, two-term estimate: M = {m_two}, R = {m_two * a:.1f} bohr")
print(f"R for target, bare t1 exp(-2 kappa R): M = {m_bare}, "
      f"R = {m_bare * a:.1f} bohr")
print(f"R for target, Pade orbital: M = {m_pade}, R = {m_pade * a:.1f} bohr")
print(f"rho0 = {rho0:.5f}, 4 ln(1/rho0) = {4 * np.log(1 / rho0):.4f} per cell")
print("same cells, errors in hartree: M, cut Wannier, Pade, Pade bound")
for N in (1, 2, 3, 4):
    print(f"{N + 1:3d} {t1 * cut_error(x, N + 1):.3e} {pade_error(N):.3e} "
          f"{pade_bound(N):.3e}")
print("numerically optimised: M, error in hartree, gain over cut Wannier")
for N, (c, energy) in optimised.items():
    print(f"{N + 1:3d} {energy:.3e} {t1 * cut_error(x, N + 1) / energy:.3e}")
print("max/min of overlap S_k: M, cut Wannier, Pade, optimised")
for N, (c, energy) in optimised.items():
    print(f"{N + 1:3d} {overlap_spread(cut_wannier(x, N)):.3f} "
          f"{overlap_spread(pade_orbital(N)):.3f} {overlap_spread(c):.3f}")
print("no test failed")
```

Output:

```
t1 = 0.10 hartree, t2 = 0.06 hartree, a = 5.0 bohr
x = t2/t1 = 0.600
gap = 0.0800 hartree = 2.177 eV
total spectral width = 0.3200 hartree
kappa = 0.10217 1/bohr, kappa a = 0.51083
decay length of the error 1/(2 kappa) = 4.894 bohr
band energy E0 = -0.109224 hartree per cell and spin
E after loop / before: branch point -1.000, elsewhere 1.000
largest Wannier amplitude difference (times sqrt2) = 8.7e-15
K(x) = 1.75075, Gamma(1/4) = 3.62561
coefficient of M^-1.5 = 0.06783
coefficient of M^-2   = 0.11254
cut Wannier function, errors in hartree per cell and spin:
M, R/bohr, full error, two-term estimate, first term only
  2   10.0 7.6511e-04 6.7544e-04 3.1081e-04
  3   15.0 1.2824e-04 1.1925e-04 6.0906e-05
  4   20.0 2.7441e-05 2.6055e-05 1.4241e-05
  5   25.0 6.6583e-06 6.3905e-06 3.6685e-06
  6   30.0 1.7443e-06 1.6851e-06 1.0047e-06
  7   35.0 4.8124e-07 4.6700e-07 2.8701e-07
  8   40.0 1.3782e-07 1.3418e-07 8.4570e-08
 10   50.0 1.2227e-08 1.1957e-08 7.8426e-09
 20  100.0 1.4080e-13 1.3899e-13 1.0138e-13
 80  400.0 3.6038e-41 3.5884e-41 3.0269e-41
2 kappa a = 1.0217; ln[error(M=7)/error(M=8)] = 1.2504
target error = 1.0e-06 hartree = 0.0272 meV
R for target, full error: M = 7, R = 35.0 bohr
R for target, two-term estimate: M = 7, R = 35.0 bohr
R for target, bare t1 exp(-2 kappa R): M = 12, R = 60.0 bohr
R for target, Pade orbital: M = 3, R = 15.0 bohr
rho0 = 0.22515, 4 ln(1/rho0) = 5.9640 per cell
same cells, errors in hartree: M, cut Wannier, Pade, Pade bound
  2 7.651e-04 6.700e-06 1.138e-04
  3 1.282e-04 9.406e-09 2.925e-07
  4 2.744e-05 1.773e-11 7.516e-10
  5 6.658e-06 3.749e-14 1.931e-12
numerically optimised: M, error in hartree, gain over cut Wannier
  2 6.176e-06 1.239e+02
  3 4.793e-09 2.676e+04
max/min of overlap S_k: M, cut Wannier, Pade, optimised
  2 1.130 12.722 13.616
  3 1.083 174.637 217.711
no test failed
```
